# Mott's quarter-power law for hopping in ion-damaged amorphous silicon: verification in Python

```python
"""
Mott variable-range hopping in three dimensions.
Result under test: for localized states of constant density N at the Fermi
level and decay length xi, the best hop has exponent eta = (T0/T)**(1/4),
k*T0 = 512/(9*pi*N*xi**3), length R = 3*xi*eta/8 and energy W = eta*kT/4.
Lengths are in nm, energies in eV, N in 1/(eV nm^3), temperatures in K.
Independent roads: numerical minimization, random sampling of sites, and the
spanning threshold of a random hopping network.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import gamma

K_B = const.k / const.e
N_CM = 1.0e20                 # states per eV per cm^3
N_F = N_CM * 1e-21            # states per eV per nm^3
XI = 0.5
NU0 = 1.0e13                  # attempt frequency, 1/s
T_EX = 100.0


def mott_t0(density):
    return 512 / (9 * np.pi * density * XI**3 * K_B)


def mott_hop(temp, density=N_F):
    """Derived formulas: exponent, hop length, hop energy."""
    eta = (mott_t0(density) / temp) ** 0.25
    return eta, 3 * XI * eta / 8, eta * K_B * temp / 4


def conductivity(temp, density=N_F):
    """e^2 N R^2 nu0 exp(-eta)/6 in S/cm."""
    eta, length, _ = mott_hop(temp, density)
    return (const.e * density * 1e21 * (length * 1e-7)**2
            * NU0 * np.exp(-eta) / 6)


# ---- numerical minimum of the hopping exponent --------------------------
def numerical_minimum(temp):
    def exponent(r):
        return 2 * r / XI + 3 / (4 * np.pi * r**3 * N_F * K_B * temp)
    found = minimize_scalar(exponent, bounds=(0.3, 40), method="bounded",
                            options={"xatol": 1e-9})
    return found.fun, found.x


for temp in (20.0, 100.0, 300.0):
    value, place = numerical_minimum(temp)
    eta, length, energy = mott_hop(temp)
    assert abs(value / eta - 1) < 1e-8
    assert abs(place / length - 1) < 1e-5
    t_lo, t_hi = temp * 0.999, temp * 1.001
    slope = ((numerical_minimum(t_lo)[0] - numerical_minimum(t_hi)[0])
             / (1 / (K_B * t_lo) - 1 / (K_B * t_hi)))
    assert abs(slope / energy - 1) < 1e-4

# ---- sampled surroundings of one site at the Fermi level ----------------
rng = np.random.default_rng(7)
kt_ex = K_B * T_EX
window = 28.0                 # largest exponent that the sample must cover
half_side = window * XI / 2
trials = 20000
mean_count = N_F * window * kt_ex * (2 * half_side)**3
counts = rng.poisson(mean_count, trials)
shape = (trials, counts.max())
present = np.arange(shape[1])[None, :] < counts[:, None]
dist2 = np.zeros(shape)
for axis in range(3):
    dist2 += rng.uniform(-half_side, half_side, shape)**2
dist = np.sqrt(dist2)
rise = rng.uniform(0, window * kt_ex, shape)
gap_sampled = np.where(present & (dist < half_side), rise,
                       np.inf).min(axis=1).mean()
gap_formula = 3 / (4 * np.pi * half_side**3 * N_F)
assert abs(gap_sampled / gap_formula - 1) < 0.03
best_sampled = np.where(present, 2 * dist / XI + rise / kt_ex,
                        np.inf).min(axis=1).mean()
best_formula = gamma(1.25) * (24 / (np.pi * N_F * kt_ex * XI**3))**0.25
assert abs(best_sampled / best_formula - 1) < 0.01
del dist, dist2, rise, present

# ---- spanning threshold of a random hopping network ---------------------
BOX = 68.0
BAND = 0.32                   # sites are drawn with |E| below this energy
E_RISE = 0.2                  # energy scale of the rising density of states
KAPPA = 11.7                  # relative permittivity
coulomb = const.e / (4 * np.pi * const.epsilon_0 * KAPPA) * 1e9   # eV nm
gap_width = np.sqrt(N_F * coulomb**3)


def spans(x, pairs, cost, eta):
    """True if links with cost <= eta join the two end faces of the box."""
    used = pairs[cost <= eta]
    graph = coo_matrix((np.ones(len(used)), (used[:, 0], used[:, 1])),
                       shape=(len(x), len(x)))
    labels = connected_components(graph, directed=False)[1]
    margin = eta * XI / 4     # half of the longest allowed hop
    left = labels[x < margin]
    right = labels[x > BOX - margin]
    return np.intersect1d(left, right).size > 0


def threshold(sites, energies, temp):
    """Smallest exponent at which the network spans the box."""
    kt = K_B * temp
    start, growth = 12.0, 1.1
    eta = start
    while True:
        assert eta * kt < BAND
        active = np.abs(energies) <= eta * kt
        pos, en = sites[active], energies[active] / kt
        pairs = cKDTree(pos).query_pairs(eta * XI / 2, output_type="ndarray")
        a, b = pairs[:, 0], pairs[:, 1]
        barrier = np.maximum(np.maximum(np.abs(en[a]), np.abs(en[b])),
                             np.abs(en[a] - en[b]))
        cost = 2 * np.linalg.norm(pos[a] - pos[b], axis=1) / XI + barrier
        if spans(pos[:, 0], pairs, cost, eta):
            break
        eta *= growth
    assert eta > start
    low, high = eta / growth, eta
    for _ in range(8):
        middle = (low + high) / 2
        if spans(pos[:, 0], pairs, cost, middle):
            high = middle
        else:
            low = middle
    return (low + high) / 2


net_temps = np.array([10.0, 40.0, 160.0])
samples = 4
flat_runs, shape_runs = [], []
peak = 1 + (BAND / E_RISE)**2
for seed in range(samples):
    rng = np.random.default_rng(100 + seed)
    number = rng.poisson(2 * BAND * N_F * peak * BOX**3)
    sites = rng.uniform(0, BOX, (number, 3))
    energies = rng.uniform(-BAND, BAND, number)
    mark = rng.uniform(0, peak, number)
    flat = mark < 1
    dip = mark < np.minimum(1, (energies / gap_width)**2)
    rising = mark < 1 + (energies / E_RISE)**2
    flat_runs.append([threshold(sites[flat], energies[flat], t)
                      for t in net_temps])
    shape_runs.append([threshold(sites[keep], energies[keep], T_EX)
                       for keep in (flat, dip, rising)])
flat_runs = np.array(flat_runs)
net_eta = flat_runs.mean(axis=0)
net_error = flat_runs.std(axis=0, ddof=1) / np.sqrt(samples)
net_power = np.polyfit(np.log(net_temps), np.log(net_eta), 1)[0]
net_coeff = net_eta**4 * N_F * K_B * net_temps * XI**3
eta_flat, eta_dip, eta_rising = np.mean(shape_runs, axis=0)
# finite box and few samples: a few percent in the threshold exponent
assert abs(net_power + 0.25) < 0.03
assert np.all((net_coeff > 14) & (net_coeff < 30))

# ---- straight-line fit including the drift of the prefactor -------------
fit_t = np.linspace(60, 150, 40)
fit_x = fit_t**-0.25
fit_slope = np.polyfit(fit_x, np.log(conductivity(fit_t)), 1)[0]
t0 = mott_t0(N_F)
t0_fit = fit_slope**4
eta_mid = t0**0.25 * (fit_x[0] + fit_x[-1]) / 2
t0_predicted = t0 * (1 - 2 / eta_mid)**4
assert abs(t0_fit / t0_predicted - 1) < 0.01

# ---- worked example and neglected effects -------------------------------
eta, length, energy = mott_hop(T_EX)
PHONON = 0.060
FIELD = 1000.0                # V/cm
LAYER = 200.0
BAND_EA, BAND_PRE = 0.7, 100.0


def temp_for_hop_energy(target):
    return (4 * target / (K_B * t0**0.25))**(4 / 3)


annealed = N_F / 5
eta_a, length_a, energy_a = mott_hop(T_EX, annealed)
band_300 = BAND_PRE * np.exp(-BAND_EA / (K_B * 300))

print(f"density of states N = {N_CM:.1e} /(eV cm3)")
print(f"decay length xi = {XI} nm, attempt frequency = {NU0:.0e} /s")
print(f"Mott coefficient 512/(9 pi) = {512 / (9 * np.pi):.3f}")
print(f"T0 = {t0:.3e} K, T0^(1/4) = {t0**0.25:.2f} K^(1/4)")
print(f"at {T_EX:.0f} K: kT = {kt_ex * 1e3:.3f} meV")
print(f"  exponent eta = {eta:.2f}")
print(f"  distance part 2R/xi = {2 * length / XI:.2f}")
print(f"  energy part W/kT = {energy / kt_ex:.2f}")
print(f"  numerical minimum of exponent = {numerical_minimum(T_EX)[0]:.2f}")
print("table: T (K), eta, R (nm), W (meV), sigma (S/cm)")
for temp in (60.0, 80.0, 100.0, 120.0, 150.0):
    e_t, r_t, w_t = mott_hop(temp)
    print(f"  {temp:.0f}  {e_t:.2f}  {r_t:.2f}  {w_t * 1e3:.1f}"
          f"  {conductivity(temp):.2e}")
print(f"mean level gap within {half_side:.1f} nm: sampled "
      f"{gap_sampled * 1e3:.2f}, formula {gap_formula * 1e3:.2f} meV")
print(f"mean best single-hop exponent at {T_EX:.0f} K: sampled "
      f"{best_sampled:.2f}, formula {best_formula:.2f}")
print(f"network: box {BOX:.0f} nm, {samples} samples")
for t, e_n, err, c_n in zip(net_temps, net_eta, net_error, net_coeff):
    print(f"  {t:.0f} K: threshold {e_n:.2f} +- {err:.2f}, "
          f"coefficient {c_n:.1f}")
print(f"  fitted power of T in threshold = {net_power:.3f}")
print(f"network thresholds at {T_EX:.0f} K: flat {eta_flat:.2f}, "
      f"Coulomb dip {eta_dip:.2f}, rising {eta_rising:.2f}")
print(f"  sigma factor from Coulomb dip alone (electron-hole attraction left out) = {np.exp(eta_flat - eta_dip):.2f}")
print(f"  sigma factor from rising density (E1 = {E_RISE} eV) = "
      f"{np.exp(eta_flat - eta_rising):.2f}")
print(f"  energy band used, threshold*kT = {eta_flat * kt_ex * 1e3:.0f} meV")
print(f"Coulomb gap estimate (permittivity {KAPPA}) = "
      f"{gap_width * 1e3:.1f} meV")
print(f"  Coulomb energy at distance R = {coulomb / length * 1e3:.1f} meV")
print(f"  W equals the gap at T = {temp_for_hop_energy(gap_width):.0f} K")
print(f"W equals {PHONON * 1e3:.0f} meV phonon at T = "
      f"{temp_for_hop_energy(PHONON):.0f} K")
print(f"fit {fit_t[0]:.0f}-{fit_t[-1]:.0f} K: apparent T0 = {t0_fit:.3e} K, "
      f"predicted {t0_predicted:.3e} K")
print(f"  apparent T0 / true T0 = {t0_fit / t0:.3f}")
print(f"eFR/kT at {FIELD:.0f} V/cm = {FIELD * length * 1e-7 / kt_ex:.3f}")
print(f"layer {LAYER:.0f} nm / hop length = {LAYER / length:.0f}")
print(f"  rough correlation length R*eta^0.88 = {length * eta**0.88:.0f} nm")
print(f"300 K: hopping {conductivity(300.0):.2e} S/cm, extended states "
      f"{band_300:.2e} S/cm")
print(f"  inputs: activation {BAND_EA} eV, prefactor {BAND_PRE:.0f} S/cm")
print(f"annealed, N = {annealed * 1e21:.1e} /(eV cm3): "
      f"T0 = {mott_t0(annealed):.3e} K")
print(f"  at {T_EX:.0f} K: eta = {eta_a:.2f}, R = {length_a:.2f} nm, "
      f"W = {energy_a * 1e3:.1f} meV")
print(f"  sigma = {conductivity(T_EX, annealed):.2e} S/cm, ratio to damaged "
      f"= {conductivity(T_EX, annealed) / conductivity(T_EX):.2e}")
print("done: every assertion held")
```

It prints:

```
density of states N = 1.0e+20 /(eV cm3)
decay length xi = 0.5 nm, attempt frequency = 1e+13 /s
Mott coefficient 512/(9 pi) = 18.108
T0 = 1.681e+07 K, T0^(1/4) = 64.03 K^(1/4)
at 100 K: kT = 8.617 meV
  exponent eta = 20.25
  distance part 2R/xi = 15.19
  energy part W/kT = 5.06
  numerical minimum of exponent = 20.25
table: T (K), eta, R (nm), W (meV), sigma (S/cm)
  60  23.01  4.31  29.7  5.06e-10
  80  21.41  4.01  36.9  2.16e-09
  100  20.25  3.80  43.6  6.19e-09
  120  19.35  3.63  50.0  1.39e-08
  150  18.30  3.43  59.1  3.56e-08
mean level gap within 7.0 nm: sampled 7.01, formula 6.96 meV
mean best single-hop exponent at 100 K: sampled 14.80, formula 14.79
network: box 68 nm, 4 samples
  10 K: threshold 36.63 +- 0.30, coefficient 19.4
  40 K: threshold 25.43 +- 0.49, coefficient 18.0
  160 K: threshold 18.06 +- 0.06, coefficient 18.3
  fitted power of T in threshold = -0.255
network thresholds at 100 K: flat 20.19, Coulomb dip 21.61, rising 20.18
  sigma factor from Coulomb dip alone (electron-hole attraction left out) = 0.24
  sigma factor from rising density (E1 = 0.2 eV) = 1.01
  energy band used, threshold*kT = 174 meV
Coulomb gap estimate (permittivity 11.7) = 13.7 meV
  Coulomb energy at distance R = 32.4 meV
  W equals the gap at T = 21 K
W equals 60 meV phonon at T = 153 K
fit 60-150 K: apparent T0 = 1.114e+07 K, predicted 1.119e+07 K
  apparent T0 / true T0 = 0.662
eFR/kT at 1000 V/cm = 0.044
layer 200 nm / hop length = 53
  rough correlation length R*eta^0.88 = 54 nm
300 K: hopping 4.62e-07 S/cm, extended states 1.74e-10 S/cm
  inputs: activation 0.7 eV, prefactor 100 S/cm
annealed, N = 2.0e+19 /(eV cm3): T0 = 8.406e+07 K
  at 100 K: eta = 30.28, R = 5.68 nm, W = 65.2 meV
  sigma = 1.22e-13 S/cm, ratio to damaged = 1.97e-05
done: every assertion held
```
